**Space-charge-limited current for a drift velocity v = K E^m**

A trap-free layer of thickness L and permittivity eps, with zero field at the injecting contact and no diffusion, carries J = C eps K V^(m+1)/L^(m+2), where C = (m+2)^(m+1)/(m+1)^(m+2). Here V is the voltage, E the field, K the velocity coefficient and m ≥ 0 the velocity exponent. The program asserts this law against numerical quadrature for five exponents between 0 and 2, including the Mott-Gurney factor 9/8 at m = 1 and the factor 2 at m = 0. It also releases discrete charge sheets into an empty layer at constant voltage and asserts that the late-time current, stored charge and transit time agree with the formulas within 2 % for m = 0, 1/2 and 1. A further assertion is that, at fixed voltage, the current falls as the contact field is raised from zero, at the values tried. For a 10 µm silicon layer at 50 V with rough material values, the constant-speed formula gives 1036 A/cm². A smooth velocity law with knee exponent 1.1 lowers this to 779 A/cm². Adding diffusion with a constant diffusivity and a contact density of 10¹⁷ cm⁻³ gives 845 A/cm², a value that depends on both of these choices. The output also sizes donors, impact ionization, pulse heating and the change of saturation velocity with temperature.

## Verification by program

```python
"""
Space-charge-limited current for a power-law drift velocity.

Result under test: a trap-free planar layer of thickness L and permittivity
eps, with carriers of one sign, drift speed v = K*E**m (m >= 0) and zero field
at the injecting contact, carries the current density
    J = C(m) * eps * K * V**(m+1) / L**(m+2),
    C(m) = (m+2)**(m+1) / (m+1)**(m+2).
V is the voltage, E the field, x the distance from the injecting contact.
Reduced units: eps = K = V = L = 1.  The silicon example uses cm, V, A, s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve


def prefactor(m):
    return (m + 2) ** (m + 1) / (m + 1) ** (m + 2)


def transit_factor(m):
    return (m + 1) ** (m + 1) / (m + 2) ** m


def drift_only_current(velocity, voltage, length, eps):
    """Current and exit field for any nondecreasing velocity(E), E(0) = 0."""
    def moment(exit_field, power):
        # E = exit_field*u**4 smooths the integrand near zero field
        def integrand(u):
            field = exit_field * u ** 4
            return field ** power * velocity(field) * 4 * exit_field * u ** 3
        return quad(integrand, 0, 1, epsabs=0, epsrel=1e-10, limit=200)[0]

    mean = voltage / length
    exit_field = brentq(
        lambda f: moment(f, 1) / moment(f, 0) / mean - 1,
        mean, 2.001 * mean, xtol=1e-12 * mean, rtol=1e-12)
    return eps * moment(exit_field, 0) / length, exit_field


def sheet_simulation(m, sigma=0.005, dt=0.0005, t_start=8.0, t_end=12.0):
    """Charge sheets enter an empty layer at constant voltage (reduced units).

    Returns late-time current, stored charge, mean transit time and the
    fraction of the charge in the first quarter of the layer.
    """
    x = np.zeros(0)          # oldest sheet first
    birth = np.zeros(0)
    emitted, samples = 0, 0
    stored, near = 0.0, 0.0
    transits = []
    for step in range(int(round(t_end / dt))):
        t = step * dt
        cathode_field = 1 - sigma * (len(x) - x.sum())
        new = max(0, int(cathode_field // sigma))
        if new:
            x = np.concatenate([x, np.zeros(new)])
            birth = np.concatenate([birth, np.full(new, t)])
            cathode_field -= new * sigma
        if t >= t_start:
            emitted += new
            samples += 1
            stored += sigma * len(x)
            near += sigma * np.count_nonzero(x < 0.25)
        field = cathode_field + sigma * (np.arange(len(x), 0, -1) - 0.5)
        x = x + dt * field ** m
        gone = int(np.count_nonzero(x >= 1))
        if gone:
            if t >= t_start:
                transits.extend(t + dt - birth[:gone])
            x, birth = x[gone:], birth[gone:]
    current = emitted * sigma / (samples * dt)
    return current, stored / samples, np.mean(transits), near / stored


def current_with_cathode_field(m, cathode_field):
    """Reduced current at unit voltage for a given field at the cathode."""
    def voltage(j):
        return quad(lambda x: (cathode_field ** (m + 1)
                               + (m + 1) * j * x) ** (1 / (m + 1)), 0, 1)[0]
    return brentq(lambda j: voltage(j) - 1, 0, 4)


# ---------- tests of the general law ----------
for m in (0.0, 0.3, 0.5, 1.0, 2.0):
    for volt, length in ((1.0, 1.0), (3.0, 0.7)):
        j, exit_field = drift_only_current(lambda f: f ** m, volt, length, 1.0)
        law = prefactor(m) * volt ** (m + 1) / length ** (m + 2)
        assert abs(j / law - 1) < 1e-7
        assert abs(exit_field * length / volt - (m + 2) / (m + 1)) < 1e-7
assert abs(prefactor(1) - 9 / 8) < 1e-14
assert abs(prefactor(0) - 2) < 1e-14

print("REDUCED UNITS: eps = K = V = L = 1")
for m in (0.0, 0.5, 1.0, 2.0):
    print(f"m={m:.1f}: C={prefactor(m):.4f}, exit field={(m+2)/(m+1):.4f}, "
          f"transit={transit_factor(m):.4f}")

print("Charge-sheet simulation (finite sheets, finite time step)")
for m in (0.0, 0.5, 1.0):
    j, charge, transit, near = sheet_simulation(m)
    # 2 percent allows for the finite sheet charge and counting window
    assert abs(j / prefactor(m) - 1) < 0.02
    assert abs(charge / ((m + 2) / (m + 1)) - 1) < 0.02
    assert abs(transit / transit_factor(m) - 1) < 0.02
    assert abs(near - 0.25 ** (1 / (m + 1))) < 0.02
    print(f"m={m:.1f}: J={j:.3f}, charge={charge:.3f}, "
          f"transit={transit:.3f}, first-quarter share={near:.3f}")

print("J/J_max when the cathode field is 0.1 and 0.5 of V/L")
for m in (0.0, 0.5, 1.0):
    ratios = [current_with_cathode_field(m, f) / prefactor(m)
              for f in (0.0, 0.1, 0.5, 0.9)]
    assert abs(ratios[0] - 1) < 1e-6
    assert np.all(np.diff(ratios) < 0)
    print(f"m={m:.1f}: {ratios[1]:.4f}, {ratios[2]:.4f}")

# ---------- silicon example, rough typical values ----------
q = const.e
eps_r = 11.7
eps = eps_r * const.epsilon_0 / 100          # F/cm
temperature = 300.0                          # K
mobility = 1400.0                            # cm2/Vs
v_sat = 1.0e7                                # cm/s
beta = 1.1                                   # sharpness of the velocity knee
length = 10e-4                               # cm
voltage = 50.0                               # V
contact_density = 1e17                       # cm-3
donors = 1e12                                # cm-3
knee_field = v_sat / mobility                # V/cm


def silicon_velocity(field):
    return mobility * field / (
        1 + (abs(field) / knee_field) ** beta) ** (1 / beta)


def mott_gurney(volt):
    return prefactor(1) * eps * mobility * volt ** 2 / length ** 3


def saturated(volt):
    return prefactor(0) * eps * v_sat * volt / length ** 2


def smooth(volt):
    return drift_only_current(silicon_velocity, volt, length, eps)[0]


def diffusive_current(thermal_voltage):
    """Drift-diffusion current; integration runs from collector to cathode."""
    diffusivity = mobility * thermal_voltage
    j_start, field_start = drift_only_current(
        silicon_velocity, voltage, length, eps)

    def layer(exit_field, j):
        def slope(s, y):                     # s in um, scaled field, density
            field, density = y[0] * 1e5, y[1] * 1e15
            d_field = -q * density / eps
            d_density = -(density * silicon_velocity(field)
                          - j / q) / diffusivity
            return [d_field * 1e-9, d_density * 1e-19, field * 1e-4]

        def contact(s, y):
            return y[1] - contact_density / 1e15
        contact.terminal = True
        start = [exit_field / 1e5,
                 j / q / silicon_velocity(exit_field) / 1e15, 0.0]
        run = solve_ivp(slope, (0, 5 * length * 1e4), start, method="LSODA",
                        events=contact, rtol=1e-9, atol=1e-11)
        assert len(run.t_events[0]) == 1
        return run.t_events[0][0] * 1e-4, run.y_events[0][0][2]

    def mismatch(p):
        thickness, volt = layer(field_start * p[0], j_start * p[1])
        return [thickness / length - 1, volt / voltage - 1]

    p = fsolve(mismatch, [1.0, 1.0], epsfcn=1e-8, xtol=1e-8)
    assert np.max(np.abs(mismatch(p))) < 1e-5
    return j_start * p[1]


# limits of the smooth velocity law, drift only
assert abs(smooth(1e-3) / mott_gurney(1e-3) - 1) < 0.01
assert abs(smooth(1e5) / saturated(1e5) - 1) < 0.01

print("SILICON LAYER (rough typical material values)")
print(f"L = {length*1e4:.1f} um, V = {voltage:.1f} V, T = {temperature:.0f} K")
print(f"relative permittivity = {eps_r:.1f}, eps = {eps:.4e} F/cm")
print(f"mobility = {mobility:.0f} cm2/Vs, v_sat = {v_sat:.2e} cm/s")
print(f"velocity-knee exponent beta = {beta:.1f}")
print(f"knee field v_sat/mobility = {knee_field/1e3:.2f} kV/cm")
crossing = brentq(lambda u: mott_gurney(u) - saturated(u), 0.1, 1000)
assert abs(crossing / (16 * v_sat * length / (9 * mobility)) - 1) < 1e-9
print(f"voltage where the two formulas cross = {crossing:.2f} V")
print("Current densities in A/cm2, drift only")
for volt in (1.0, 10.0, 50.0):
    j = smooth(volt)
    step = 0.01
    local_slope = np.log(smooth(volt * np.exp(step))
                         / smooth(volt * np.exp(-step))) / (2 * step)
    assert j < mott_gurney(volt) and j < saturated(volt)
    assert 1 < local_slope < 2
    print(f"{volt:.0f} V: Mott-Gurney {mott_gurney(volt):.4g}, "
          f"saturated {saturated(volt):.4g}, smooth {j:.4g}, "
          f"slope {local_slope:.3f}")

j_sat = saturated(voltage)
peak_field = 2 * voltage / length
density = j_sat / (q * v_sat)
print("Saturated formula at the working voltage")
print(f"J = {j_sat:.1f} A/cm2 = {j_sat*1e-3:.3f} kA/cm2")
print(f"mean field = {voltage/length/1e3:.1f} kV/cm, "
      f"exit field = {peak_field/1e3:.1f} kV/cm")
print(f"electron density = {density:.3e} cm-3")
print(f"transit time = {length/v_sat*1e12:.1f} ps")

print("Neglected effects at the working voltage")
j_smooth = smooth(voltage)
print(f"low-field region: J changes by {100*(j_smooth/j_sat-1):.1f} %")
thermal_voltage = const.k * temperature / q
j_diff = diffusive_current(thermal_voltage)
j_cold = diffusive_current(thermal_voltage / 30)
shift, cold_shift = j_diff / j_smooth - 1, j_cold / j_smooth - 1
assert shift > 0 and abs(cold_shift) < shift / 3
print(f"contact density = {contact_density:.1e} cm-3, "
      f"kT/e = {thermal_voltage*1e3:.2f} mV")
print(f"diffusivity = {mobility*thermal_voltage:.1f} cm2/s")
print(f"J with diffusion = {j_diff:.1f} A/cm2, "
      f"{100*shift:+.2f} % against smooth drift")
print(f"same with kT/e divided by 30: {100*cold_shift:+.2f} %")
print(f"both together against saturated formula: {100*(j_diff/j_sat-1):+.1f} %")
donor_shift = q * donors * v_sat / j_sat
print(f"donors {donors:.1e} cm-3: J changes by {100*donor_shift:+.2f} %")
ion_a, ion_b = 7.0e5, 1.23e6                 # 1/cm and V/cm, rough
ionization = quad(lambda u: length * ion_a * np.exp(-ion_b / (peak_field * u)),
                  1e-3, 1, epsabs=0, epsrel=1e-8)[0]
print(f"ionization A = {ion_a:.1e} 1/cm, B = {ion_b:.2e} V/cm")
print(f"ionizing events per electron transit = {ionization:.2e}")
pulse, heat_capacity = 10e-9, 1.66           # s and J/(cm3 K), rough
print(f"pulse = {pulse*1e9:.0f} ns, heat capacity = {heat_capacity:.2f} J/cm3K")
print(f"heating at the collector end = "
      f"{j_sat*peak_field*pulse/heat_capacity:.2f} K per pulse")


def rough_v_sat(t):
    return 2.4e7 / (1 + 0.8 * np.exp(t / 600))


print(f"v_sat, and J of the saturated formula, at 400 K against 300 K: "
      f"{100*(rough_v_sat(400)/rough_v_sat(300)-1):.1f} %")
dos_mass = 1.08                              # electron masses, rough
band_density = 2e-6 * (dos_mass * const.m_e * const.k * temperature
                       / (2 * np.pi * const.hbar ** 2)) ** 1.5
print(f"contact density / band density of states = "
      f"{contact_density/band_density:.2e}")

print("ALL CHECKS PASSED")
```

Output:

```
REDUCED UNITS: eps = K = V = L = 1
m=0.0: C=2.0000, exit field=2.0000, transit=1.0000
m=0.5: C=1.4344, exit field=1.6667, transit=1.1619
m=1.0: C=1.1250, exit field=1.5000, transit=1.3333
m=2.0: C=0.7901, exit field=1.3333, transit=1.6875
Charge-sheet simulation (finite sheets, finite time step)
m=0.0: J=1.995, charge=1.995, transit=1.001, first-quarter share=0.250
m=0.5: J=1.434, charge=1.664, transit=1.161, first-quarter share=0.396
m=1.0: J=1.124, charge=1.497, transit=1.332, first-quarter share=0.499
J/J_max when the cathode field is 0.1 and 0.5 of V/L
m=0.0: 0.9000, 0.5000
m=0.5: 0.9642, 0.6254
m=1.0: 0.9872, 0.7182
SILICON LAYER (rough typical material values)
L = 10.0 um, V = 50.0 V, T = 300 K
relative permittivity = 11.7, eps = 1.0359e-12 F/cm
mobility = 1400 cm2/Vs, v_sat = 1.00e+07 cm/s
velocity-knee exponent beta = 1.1
knee field v_sat/mobility = 7.14 kV/cm
voltage where the two formulas cross = 12.70 V
Current densities in A/cm2, drift only
1 V: Mott-Gurney 1.632, saturated 20.72, smooth 1.516, slope 1.923
10 V: Mott-Gurney 163.2, saturated 207.2, smooth 87.6, slope 1.531
50 V: Mott-Gurney 4079, saturated 1036, smooth 778.6, slope 1.212
Saturated formula at the working voltage
J = 1035.9 A/cm2 = 1.036 kA/cm2
mean field = 50.0 kV/cm, exit field = 100.0 kV/cm
electron density = 6.466e+14 cm-3
transit time = 100.0 ps
Neglected effects at the working voltage
low-field region: J changes by -24.8 %
contact density = 1.0e+17 cm-3, kT/e = 25.85 mV
diffusivity = 36.2 cm2/s
J with diffusion = 845.4 A/cm2, +8.58 % against smooth drift
same with kT/e divided by 30: +0.66 %
both together against saturated formula: -18.4 %
donors 1.0e+12 cm-3: J changes by +0.15 %
ionization A = 7.0e+05 1/cm, B = 1.23e+06 V/cm
ionizing events per electron transit = 2.25e-04
pulse = 10 ns, heat capacity = 1.66 J/cm3K
heating at the collector end = 0.62 K per pulse
v_sat, and J of the saturated formula, at 400 K against 300 K: -9.4 %
contact density / band density of states = 3.55e-03
ALL CHECKS PASSED
```
